\section*{Spin-wave damping proportional to wavevector squared from transverse spin-current relaxation}

\section{The decision: one damping constant or two}

A micromagnetic calculation of spin waves with wavelengths of 30 to 60 nm in a metal film needs a damping torque. A single Gilbert constant $\alpha_0$, taken from uniform resonance, gives every circularly precessing mode the same ratio of decay rate to frequency. If transverse spin currents relax inside the film, the torque needs a second term, with a coefficient $\alpha_2$ that has the dimension of an area:
\begin{equation}
\alpha(q)=\alpha_0+\alpha_2q^2 .
\label{law}
\end{equation}
Whether the second term can be dropped depends on the size of $\alpha_2$. The derivation starts with uniform precession, where spin conservation fixes the answer, and then adds spin flip and gradients.

\section{Uniform precession without spin flip}

Let local moments have spin density $S$, in units of $\hbar$, and direction $\mathbf m$. Conduction electrons have spin density $\mathbf s$, also in units of $\hbar$. Here $\mathbf m$ is the direction of spin, opposite to the magnetization. The exchange energy density is $-\hbar\omega_x\mathbf m\cdot\mathbf s$, so the conduction band is split by $\Delta=\hbar\omega_x$. A spin with energy $-\hbar\mathbf s\cdot\mathbf B$, where $\mathbf B$ is an angular frequency, obeys $\dot{\mathbf s}=\mathbf s\times\mathbf B$. Hence
\begin{equation}
\dot{\mathbf s}=\omega_x\mathbf s\times\mathbf m,\qquad
S\dot{\mathbf m}=S\mathbf m\times\boldsymbol\Omega+\omega_x\mathbf m\times\mathbf s ,
\label{uniform}
\end{equation}
where $\boldsymbol\Omega$ is the effective field on the moments. The two exchange torques are opposite, so exchange conserves total spin.

In equilibrium $\mathbf s=s_0\mathbf m$. During precession write $\mathbf s=s_0\mathbf m+\mathbf u$. Since $\mathbf m\times\mathbf m=0$,
\begin{equation}
\dot{\mathbf u}+s_0\dot{\mathbf m}=\omega_x\mathbf u\times\mathbf m .
\end{equation}
For small precession about $\hat z$, combine transverse components as $a=a_x+ia_y$. Then $\mathbf a\times\hat z=(a_y,-a_x)$ becomes $-ia$, and $\hat z\times\mathbf a$ becomes $+ia$. When the wave frequency $\omega$ is far below $\omega_x$, $\dot u$ is negligible beside $\omega_xu$, and
\begin{equation}
u=-\frac{s_0\dot m}{i\omega_x},\qquad i\omega_xu=-s_0\dot m .
\end{equation}
The second expression is the torque on the moments. Moved to the left of (\ref{uniform}), it replaces $S$ by $S_t=S+s_0$: the conduction spins add inertia but no damping. This is the required limit, because nothing yet removes spin from the magnetic system.

A static applied field $\mathbf B$ on the conduction spins does not change this conclusion. Their equilibrium becomes $s_0(\mathbf m+\mathbf B/\omega_x)$. With $\mathbf u$ measured from it, the drive is still $-s_0\dot{\mathbf m}$, while the torque on the moments gains $s_0\mathbf m\times\mathbf B$. The field then acts on the total spin, with damping corrections of relative order $B/\omega_x$. The restoring torque is therefore written $-iS_t\omega_qm$ below, where $\omega_q$ is the undamped frequency.

\section{Adding spin flip}

Let $\mathbf u$ relax to the lattice at rate $1/\tau_{sf}\ll\omega_x$. Now
\begin{equation}
-s_0\dot m=\left(i\omega_x+\frac1{\tau_{sf}}\right)u .
\end{equation}
Using $1/i=-i$ and expanding to first order,
\begin{equation}
i\omega_xu=-\frac{s_0\dot m}{1-i/(\omega_x\tau_{sf})}
\simeq-s_0\dot m-\frac{is_0}{\omega_x\tau_{sf}}\dot m .
\end{equation}
A Gilbert torque $-S_t\alpha\,\mathbf m\times\dot{\mathbf m}$ reads $-iS_t\alpha\dot m$ in this notation. The last term is therefore damping with coefficient
\begin{equation}
\alpha_{sf}=\frac{s_0}{S_t\omega_x\tau_{sf}} .
\label{sf}
\end{equation}
It vanishes as $\tau_{sf}\to\infty$, which recovers the previous case. If other processes give the moments a background damping $\alpha_b$, then $\alpha_0=\alpha_b+\alpha_{sf}$.

\section{Adding gradients}

\subsection{What drives a spin current}

Suppose $\mathbf m$ varies in space. A current driven by the gradient of the full $\mathbf s$ would flow even in a static texture and dissipate energy there, so the driving term needs care.

For $\Delta\ll E_F$, the local equilibrium distribution of electrons with band energy $\varepsilon$ is
\begin{equation}
f=f_0(\varepsilon)-f_0'(\varepsilon)\frac\Delta2\,\boldsymbol\sigma\cdot\mathbf m .
\label{localeq}
\end{equation}
Streaming at velocity $\mathbf v$ contributes $-f_0'(\Delta/2)(\mathbf v\cdot\nabla)(\boldsymbol\sigma\cdot\mathbf m)$ to the kinetic equation. The exchange energy also exerts the force $(\Delta/2)\nabla(\boldsymbol\sigma\cdot\mathbf m)$. Multiplied by $\partial f_0/\partial\mathbf p=\mathbf vf_0'$, it contributes $+f_0'(\Delta/2)(\mathbf v\cdot\nabla)(\boldsymbol\sigma\cdot\mathbf m)$. The two cancel. At this order in $\Delta/E_F$ only the deviation from local equilibrium drives a spin current.

Let $\mathbf g(\hat{\mathbf v})$ be that deviation, integrated over energy and normalized so that its average over directions is $\langle\mathbf g\rangle=\mathbf u$. With Fermi speed $v$ and collision term $C$,
\begin{equation}
\dot{\mathbf g}+s_0\dot{\mathbf m}+v\hat{\mathbf v}\cdot\nabla\mathbf g
=\omega_x\mathbf g\times\mathbf m-C[\mathbf g] .
\label{kinetic}
\end{equation}
In an isotropic metal each angular harmonic of $\mathbf g$ has its own relaxation rate: $1/\tau_{sf}$ for the average and $1/\tau_\perp$ for the first harmonic, which carries the spin current. Momentum scattering, spin flip and any further process that degrades the transverse current all add to $1/\tau_\perp$.

\subsection{Density and current equations}

Define $\mathbf J_i=\langle v\hat v_i\mathbf g\rangle$. Averaging (\ref{kinetic}), first as it stands and then after multiplication by $v\hat v_i$, gives
\begin{align}
\dot{\mathbf u}+\partial_i\mathbf J_i&=-s_0\dot{\mathbf m}+\omega_x\mathbf u\times\mathbf m-\frac{\mathbf u}{\tau_{sf}},\\
\dot{\mathbf J}_i+\frac{v^2}{3}\partial_i\mathbf u&=\omega_x\mathbf J_i\times\mathbf m-\frac{\mathbf J_i}{\tau_\perp} .
\end{align}
The isotropic drive $s_0\dot{\mathbf m}$ drops out of the second line, and $\langle\hat v_i\hat v_j\rangle=\delta_{ij}/3$ supplies the factor $1/3$. The second harmonic has been omitted there. It is created by a gradient of $\mathbf J$, and another gradient returns it to the current equation. It therefore changes $\mathbf J$ by a relative amount of order $q^2$, and the damping at order $q^4$.

In complex notation the slow current obeys
\begin{equation}
\left(\frac1{\tau_\perp}+i\omega_x\right)J_i=-\frac{v^2}{3}\partial_iu .
\end{equation}
Therefore
\begin{equation}
J_i=-D_\perp\partial_iu,\qquad
D_\perp=\frac{v^2\tau_\perp/3}{1+i\beta},\qquad \beta=\omega_x\tau_\perp .
\label{D}
\end{equation}
The transverse current precesses while it relaxes, which makes its diffusion constant complex.

\subsection{The damping coefficient}

For a plane wave $\partial_iJ_i=D_\perp q^2u$, so gradients replace $1/\tau_{sf}$ in the uniform calculation by
\begin{equation}
X=\frac1{\tau_{sf}}+D_\perp q^2 .
\end{equation}
For $|X|\ll\omega_x$ the same expansion gives
\begin{equation}
i\omega_xu\simeq-s_0\dot m-\frac{is_0X}{\omega_x}\dot m .
\label{back}
\end{equation}
From (\ref{D}),
\begin{equation}
D_\perp=\frac{v^2\tau_\perp}{3}\,\frac{1-i\beta}{1+\beta^2} .
\end{equation}
The real part of $X$ multiplies $-i\dot m$ and is damping. The next order of the expansion contains a product of spin flip and diffusion, which changes the $q^2$ coefficient by a relative amount $2\tau_\perp/\tau_{sf}$. The order after it adds $-3/(\omega_x\tau_{sf})^2$, the larger of the two when $\beta<3/(2\omega_x\tau_{sf})$. For $\tau_\perp\ll\tau_{sf}$ and $\omega_x\tau_{sf}\gg1$ both can be dropped, and
\begin{equation}
\boxed{\alpha_2=\frac{s_0}{S_t}\,
\frac{v^2\tau_\perp}{3\omega_x(1+\omega_x^2\tau_\perp^2)} }
\label{result}
\end{equation}
The imaginary part multiplies $\dot m$ by a real number. Collecting all terms, including the background damping,
\begin{equation}
\dot m\,(1+\eta+i\alpha)=-i\omega_qm,\qquad \eta=\beta\alpha_2q^2 .
\label{mode}
\end{equation}
With $m\propto e^{-i\omega t}$ this gives $\omega=\omega_q/(1+\eta+i\alpha)$. The amplitude decays, and the ratio of decay rate to frequency is $\alpha/(1+\eta)$, which is $\alpha$ to leading order. Since $\nabla^2\to-q^2$, the damping torque per unit total spin for small-amplitude waves is
\begin{equation}
-\alpha_0\mathbf m\times\dot{\mathbf m}
+\alpha_2\mathbf m\times\nabla^2\dot{\mathbf m} .
\end{equation}
The plus sign is required for positive damping. Large-amplitude textures are outside this linear derivation.

\section{Limits and energy balance}

Write the result as
\begin{equation}
\alpha_2=\frac{s_0}{S_t}\frac{v^2}{3\omega_x^2}\frac{\beta}{1+\beta^2} .
\end{equation}
At fixed $s_0$, $S_t$, $v$ and $\omega_x$, strong relaxation ($\beta\ll1$) gives $\alpha_2\propto\tau_\perp$, because the current is destroyed before it grows. Weak relaxation ($\beta\gg1$, still with $\tau_\perp\ll\tau_{sf}$) gives $\alpha_2\propto1/\tau_\perp$: the current precesses many times before it relaxes, and its response is mostly reactive. The derivative of the last factor is $(1-\beta^2)/(1+\beta^2)^2$, so the maximum is at $\beta=1$. More scattering raises $\alpha_2$ when $\beta>1$ and lowers it when $\beta<1$.

The energy balance shows where the heat appears. Conduction spins have susceptibility $s_0/(\hbar\omega_x)$, so a deviation costs free energy $\hbar\omega_x\langle|\mathbf g|^2\rangle/(2s_0)$. Its first harmonic is $\mathbf g_1=3\hat v_i\mathbf J_i/v$, with $\langle|\mathbf g_1|^2\rangle=3|\mathbf J|^2/v^2$, where $|\mathbf J|^2$ is summed over $i$. An amplitude relaxing at rate $1/\tau_\perp$ loses its quadratic energy at twice that rate, so the heat per volume and time is
\begin{equation}
P=\frac{\hbar\omega_x}{s_0\tau_\perp}\,\frac{3|\mathbf J|^2}{v^2} .
\end{equation}
To leading order $|\nabla u|=s_0|\nabla\dot m|/\omega_x$. Inserting $|D_\perp|^2=(v^2\tau_\perp/3)^2/(1+\beta^2)$ gives
\begin{equation}
P=\frac{\hbar s_0v^2\tau_\perp}{3\omega_x(1+\beta^2)}|\nabla\dot m|^2
=\hbar S_t\alpha_2|\nabla\dot m|^2 .
\end{equation}
This equals the power removed by the $q^2$ torque. For $\tau_\perp\ll\tau_{sf}$, nearly all of that energy is released by relaxation of the transverse spin current; the share released by spin flip is small.

\section{Conductivity form}

Integrating (\ref{localeq}) over energy gives $s_0=N\Delta/2$, where $N$ is the density of states per spin. For free electrons of density $n$, $N=3n/(4E_F)$ and $E_F=m_ev^2/2$, so
\begin{equation}
s_0=\frac{3n\hbar\omega_x}{4m_ev^2} .
\end{equation}
Substitution in (\ref{result}) cancels $v^2$ and the prefactor $\omega_x$. With $\sigma_\perp=ne^2\tau_\perp/m_e$ and $M_s=\gamma\hbar S_t$,
\begin{equation}
\alpha_2=\frac{\gamma\hbar^2\sigma_\perp}{4e^2M_s(1+\omega_x^2\tau_\perp^2)} .
\label{sigma}
\end{equation}
Here $\sigma_\perp$ contains $\tau_\perp$. It equals the charge conductivity only if the transverse spin current and the charge current relax at the same rate.

\section{A 30 nm film}

Take a film magnetized along its normal, with standing waves $q=p\pi/d$ along the same direction and $d=30$ nm. The transverse magnetization is uniform in the plane, so precession is circular. At free surfaces the profile $\cos qz$ has zero slope, hence zero spin current.

The parameters are round: $M_s=1400$ kA/m, $E_F=5$ eV, $\Delta=0.5$ eV, $\tau_{sf}=100$ fs and $\alpha_b=0.004$. The momentum relaxation time is 4 fs, and a further transverse process has a time of 20 fs. Spin flip is assumed to relax the spin current at the same rate $1/\tau_{sf}$ as the spin density. Thus
\begin{equation}
\frac1{\tau_\perp}=\frac14+\frac1{100}+\frac1{20}=0.31\ \mathrm{fs^{-1}},
\qquad \tau_\perp=3.226\ \mathrm{fs} .
\end{equation}
The free-electron band gives $s_0=1.904$ nm$^{-3}$ and $v=1.326$ nm/fs. The magnetization, with $g=2$, gives $S_t=75.48$ nm$^{-3}$. With $\omega_x=0.7596$ fs$^{-1}$, $\beta=2.45$ and
\begin{equation}
\alpha_2=\frac{0.02522\,(1.326)^2(3.226)}{3(0.7596)(1+2.45^2)}
=0.0090\ \mathrm{nm^2}=9.0\times10^{-21}\ \mathrm{m^2} .
\end{equation}
Without the 20 fs process it would be 0.0079 nm$^2$. The added relaxation raises the damping because $\beta>1$.

Equation (\ref{sf}) gives $\alpha_{sf}=3.3\times10^{-4}$, so $\alpha_0=0.0043$. The frequency is $\omega_q=\gamma B+D_sq^2/\hbar$, with internal field $B=0.2$ T and stiffness $D_s=5$ meV\,nm$^2$. The amplitude decays at rate $\alpha\omega$, so the full width of the power spectrum is $\Delta f=2\alpha f$. At fixed frequency, dividing by $d\omega/dB=\gamma$ gives the field width $2\alpha\omega/\gamma$.

\begin{center}
\begin{tabular}{lcc}
 & $p=1$ & $p=2$\\
$q$ (nm$^{-1}$) & 0.105 & 0.209\\
$f$ (GHz) & 18.9 & 58.6\\
$\alpha_2q^2$ & $0.98\times10^{-4}$ & $3.9\times10^{-4}$\\
share of $\alpha$ & 2.2\% & 8.3\%\\
$\Delta f$ (MHz) & 167 & 554\\
field width (mT) & 6.0 & 19.8\\
$q^2$ part (mT) & 0.13 & 1.6
\end{tabular}
\end{center}

With these model parameters a constant $\alpha$ is adequate for the first mode at the level of a few percent. For the second, dropping the $q^2$ term removes about a twelfth of the calculated linewidth, or about a tenth when the higher-order terms of the next section are kept.

\section{Where the law bends}

Besides $\tau_\perp\ll\tau_{sf}$, the law needs long wavelengths: $|D_\perp|q^2\ll\omega_x$ and $(qv)^2\ll\omega_x^2+1/\tau_\perp^2$. To size the error, (\ref{kinetic}) was solved with 24 Gauss--Legendre directions, coupled to the moment, by matrix diagonalization. All harmonics above the average relaxed at $1/\tau_\perp$. The $q$-dependent damping was larger than $\alpha_2q^2$ by 9\% for $p=1$ and 22\% for $p=2$.

Part of this excess survives at long wavelength: at $q=0.02$ nm$^{-1}$ it is still 5.5\%. Two small terms account for it. The next order of the expansion behind (\ref{back}) contains a product of spin flip and diffusion, which multiplies $\alpha_2$ by $1+2\beta/(\omega_x\tau_{sf})$, an increase of 6.5\%. The factor $1/(1+\eta)$ acting on $\alpha_0$ subtracts a fraction $\beta\alpha_0$, about 1\%. The remaining relative excess grows slightly more than fourfold when $q$ doubles, close to the fourfold growth expected from a $q^4$ term in the damping.

Eddy currents also damp these modes. In this estimate $m$ describes the direction of the magnetization, opposite to the spin direction used above. For an in-plane field $h$ and transverse magnetization $M_sm$, Maxwell's equations in a film of charge conductivity $\sigma$ give
\begin{equation}
h''+i\omega\mu_0\sigma(h+M_sm)=0 .
\end{equation}
Neglecting radiation, $h=0$ at both surfaces. To lowest order the $p=2$ solution is $h=i\omega\mu_0\sigma M_s(\cos qz-1)/q^2$ for $m=\cos qz$. The constant has no overlap with the mode. A Gilbert field has the form $i\alpha\omega m/\gamma$, so comparison with $\mu_0h$ gives
\begin{equation}
\alpha_{ed}=\frac{\gamma\mu_0^2\sigma M_s}{q^2}\qquad(p=2) .
\end{equation}
For $p=1$ the boundary term is $1-2z/d$ instead of 1. Its overlap with the mode is $8/\pi^2$, which leaves the factor $1-8/\pi^2$. With the model's resistivity of 17.5 $\mu\Omega$\,cm, a finite-difference solution gives $3.8\times10^{-5}$ for $p=1$ and $5.1\times10^{-5}$ for $p=2$. These are 39\% and 13\% of $\alpha_2q^2$. Radiation into free space would raise the $p=1$ value by about 13\%.

Uniform precession has more eddy damping than either standing wave. With $m=1$ the lowest-order field is $h=i\omega\mu_0\sigma M_sz(d-z)/2$, whose average over the film gives $\alpha_{ed}=\gamma\mu_0^2\sigma M_sd^2/12=1.7\times10^{-4}$. Radiation into free space would raise this by about 9\%. From the uniform mode to $p=1$ the eddy part therefore falls by $1.3\times10^{-4}$ ($1.4\times10^{-4}$ with radiation), more than $\alpha_2q^2$ rises. Eddy damping must be subtracted from every mode, including the uniform one that supplies $\alpha_0$, before a measured $q$ dependence is assigned to spin currents.

\section{The model beside a real film}

The magnetization and resistivity are roughly those of a cobalt-rich cobalt--iron film; the relaxation times are rough model choices. A weak assumption is the free-electron band. Its spin polarization, $2s_0/n$ with $n=50.8$ nm$^{-3}$, is 7.5\%, far below that of carriers in real transition-metal ferromagnets, whose $d$ bands are strongly split. The sensitivity is large: doubling $\Delta$ to 1 eV at fixed $\sigma_\perp$, $M_s$ and $\tau_\perp$ changes $1+\beta^2$ from 7 to 25 in (\ref{sigma}) and reduces $\alpha_2$ to 0.28 of its value. At the band parameters of the example no choice of $\tau_\perp$ gives more than 0.013 nm$^2$, the value at $\beta=1$, whereas spin-wave resonance on NiFe, Co and CoFeB films has been reported to give $q^2$ coefficients of about 0.1 nm$^2$. With 0.09 nm$^2$ the shares in the table would be 19\% and 48\%, so the small shares found above belong to the model and not to such films. Thermal smearing is minor by comparison, with $k_BT/E_F=0.005$ at 300 K. Adjacent metals can absorb spin current at the surfaces, and slow spatial variation of the internal field broadens the line without damping the mode; neither is included.

For the opening decision, compare $\alpha_2q^2$ with the accuracy required of $\alpha_0$. In this example the two would be equal near $q=0.7$ nm$^{-1}$, where $qv/\omega_x$ is about 1.2 and the expansion has failed; the direction-resolved equation reaches equality already near $q=0.46$ nm$^{-1}$. With the model's $\alpha_2$ the $q^2$ term serves as a correction at smaller $q$; shorter waves call for the direction-resolved equation (\ref{kinetic}).
